# Relaxation strength from the area under the dielectric loss: verification in Python

```python
"""
Result under test: for a linear dielectric without dc conduction,
    strength = eps_s - eps_inf = (2/pi) * integral of loss d ln(omega),
whatever the relaxation function phi(t), with phi(0+)=1, phi(inf)=0.
Loss is -Im eps*, for fields exp(+i omega t); logarithms are natural.
tau: relaxation time, beta: Cole-Davidson exponent, sigma: dc conductivity.
The numerical spectra start from phi(t), not from the sum rule.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.special import gamma, gammaincc, sici

# The frequency integral of sin(omega t)/omega is the same for every t > 0.
for t_value in (0.3, 2.0, 50.0):
    dirichlet = mp.quadosc(lambda w: t_value * mp.sinc(w * t_value),
                           [0, mp.inf], omega=t_value)
    assert abs(dirichlet - mp.pi / 2) < 1e-8
x_grid = np.logspace(-3, 5, 20001)
assert np.all(np.abs(sici(x_grid)[0] - np.pi / 2) <= 1 / x_grid)

# Sine transform of -dphi/dt, with phi linear between points of a log grid.
times = np.concatenate(([0.0], np.logspace(-14, 15, 29 * 300 + 1)))
omegas = np.logspace(-10, 12, 22 * 25 + 1)
middles = (times[1:] + times[:-1]) / 2
steps = np.diff(times)
kernel = np.sin(np.outer(omegas, middles))
kernel *= np.sinc(np.outer(omegas, steps) / (2 * np.pi))

beta = 0.6
osc = 3.0
shapes = {
    "exponential (Debye)": lambda t: np.exp(-t),
    "stretched exponential, exponent 0.5": lambda t: np.exp(-np.sqrt(t)),
    "Cole-Davidson, exponent 0.6": lambda t: gammaincc(beta, t),
    "power law (1+t/tau)^-0.5": lambda t: (1 + t) ** -0.5,
    "two-step, 0.4 at tau, 0.6 at 1000 tau":
        lambda t: 0.4 * np.exp(-t) + 0.6 * np.exp(-t / 1000),
    "damped oscillation, 3 rad per tau":
        lambda t: np.exp(-t) * (np.cos(osc * t) + np.sin(osc * t) / osc),
}
spectra = {}
print("Loss from phi(t) / strength (dimensionless, peak = highest sample):")
for name, phi in shapes.items():
    spectrum = kernel @ (-np.diff(phi(times)))
    spectra[name] = spectrum
    area = 2 / np.pi * trapezoid(spectrum, np.log(omegas))
    # Tolerance covers interpolation in time and sampling in frequency.
    assert abs(area - 1) < 1e-3, (name, area)
    print(f"  {name}: peak {spectrum.max():.3f}, (2/pi)*area {area:.3f}")

s = 1j * omegas
closed = {
    "exponential (Debye)": 1 / (1 + s),
    "Cole-Davidson, exponent 0.6": (1 + s) ** -beta,
    "damped oscillation, 3 rad per tau":
        (1 + osc**2) / ((1 + s) ** 2 + osc**2),
}
for name, response in closed.items():
    assert np.max(np.abs(spectra[name] + response.imag)) < 3e-3, name
oscillating_phi = shapes["damped oscillation, 3 rad per tau"](times)
print(f"  lowest phi of the damped oscillation: {oscillating_phi.min():.3f}")
assert oscillating_phi.min() < 0

# Worked example: rough values in the regime of glycerol near 213 K.
strength, eps_inf, tau = 60.0, 4.0, 1e-3
eps_s = strength + eps_inf
temperature = 213.0
sigma = 1e-13                       # S/cm, chosen, depends on purity
eps0_cm = const.epsilon_0 / 100     # F/cm
f_low, f_high = 0.1, 1e6            # Hz
w_low, w_high = 2 * np.pi * f_low, 2 * np.pi * f_high


def permittivity(freq, relax_time=tau):
    return eps_inf + strength * (1 + 2j * np.pi * freq * relax_time) ** -beta


def dipole_loss(freq, relax_time=tau):
    return -permittivity(freq, relax_time).imag


def conduction_loss(freq):
    return sigma / (eps0_cm * 2 * np.pi * freq)


def apparent_strength(loss, start, stop, points=20001):
    freq = np.geomspace(start, stop, points)
    return 2 / np.pi * trapezoid(loss(freq), np.log(freq))


window = apparent_strength(dipole_loss, f_low, f_high)
sweep = apparent_strength(dipole_loss, f_low, f_high, 71)
coarse = apparent_strength(dipole_loss, f_low, f_high, 15)
raw = apparent_strength(lambda f: dipole_loss(f) + conduction_loss(f),
                        f_low, f_high, 71)
assert abs(sweep - window) < 2e-3
assert abs(coarse - window) < 0.05

# Finite-window formula, evaluated in the time domain.
log_t = np.linspace(-60, 4, 400001)
t_scaled = np.exp(log_t)
weight = t_scaled**beta * np.exp(-t_scaled) / gamma(beta)
si_difference = (sici(w_high * tau * t_scaled)[0]
                 - sici(w_low * tau * t_scaled)[0])
window_time = strength * 2 / np.pi * trapezoid(weight * si_difference, log_t)
assert abs(window_time - window) < 1e-3

# Parts outside the window, by quadrature and by limiting power laws.
missing_low = apparent_strength(dipole_loss, f_low * 1e-10, f_low)
missing_high = apparent_strength(dipole_loss, f_high, f_high * 1e24)
low_law = 2 / np.pi * strength * beta * w_low * tau
high_law = (2 / np.pi * strength * np.sin(np.pi * beta / 2)
            * (w_high * tau) ** -beta / beta)
assert abs(missing_low / low_law - 1) < 0.01
assert abs(missing_high / high_law - 1) < 0.01
assert abs(window + missing_low + missing_high - strength) < 1e-3

# Conduction grows without limit as the lower end of the sweep falls.
conduction = apparent_strength(conduction_loss, f_low, f_high)
conduction_10 = apparent_strength(conduction_loss, f_low / 10, f_high)
conduction_law = 2 / np.pi * sigma / eps0_cm * (1 / w_low - 1 / w_high)
assert abs(conduction / conduction_law - 1) < 1e-4
assert abs(conduction_10 / conduction - 10) < 0.01

freq_fine = np.geomspace(f_low, f_high, 20001)
loss_fine = dipole_loss(freq_fine)
peak = loss_fine.max()
peak_freq = freq_fine[loss_fine.argmax()]
real_step = permittivity(f_low).real - permittivity(f_high).real
assert abs(real_step / strength - 1) < 0.01
assert abs(2 * peak / strength - 1) > 0.1

print("Example inputs (rough, regime of glycerol):")
print(f"  temperature: {temperature:.0f} K")
print(f"  strength: {strength:.0f}, eps_inf: {eps_inf:.0f}")
print(f"  tau: {tau * 1e3:.1f} ms, Cole-Davidson exponent: {beta:.1f}")
print(f"  conductivity: {sigma:.1e} S/cm")
print(f"  sweep: {f_low:.1f} Hz to {f_high:.0e} Hz, 71 points")
print("Example results (dimensionless unless a unit is given):")
print(f"  peak loss: {peak:.2f} at {peak_freq:.0f} Hz")
print(f"  twice the peak loss (Debye reading): {2 * peak:.2f}")
print(f"  prefactor per decade, 2 ln(10)/pi: {2 * np.log(10) / np.pi:.4f}")
print(f"  strength from raw loss: {raw:.2f}")
print(f"  strength after conduction is subtracted: {sweep:.2f}")
print(f"  same with 15 points in the sweep: {coarse:.2f}")
print(f"  window value from the time-domain formula: {window_time:.2f}")
print(f"  missing below the window: {missing_low:.3f}")
print(f"  missing above the window: {missing_high:.3f}")
print(f"  window plus both ends: {window + missing_low + missing_high:.2f}")
print(f"  step in real permittivity over the sweep: {real_step:.2f}")
print(f"  conduction part, fine grid from 0.1 Hz: {conduction:.2f}")
print(f"  conduction part, fine grid from 0.01 Hz: {conduction_10:.2f}")

# A temperature drift during the sweep makes tau depend on frequency.
drift = 0.5                         # K, upward while frequency rises
kelvin_per_decade = 6.0             # rough change of T for tenfold tau
decades = np.log10(f_high / f_low)
drift_power = -drift / kelvin_per_decade / decades


def drifting_loss(freq):
    return dipole_loss(freq, tau * (freq / f_low) ** drift_power)


drift_full = apparent_strength(drifting_loss, 1e-10, 1e25, 40001)
assert abs(drift_full * (1 + drift_power) / strength - 1) < 1e-5
drift_window = apparent_strength(drifting_loss, f_low, f_high)

background = 0.05                   # chosen flat loss of faster processes
background_part = apparent_strength(
    lambda f: background * np.ones_like(f), f_low, f_high)

# Dipole saturation in the directing field of a polar liquid.
dipole_debye = 2.6                  # rough
field_v_cm = 100.0
dipole = dipole_debye * 1e-21 / const.c
field_factor = eps_s * (eps_inf + 2) / (2 * eps_s + eps_inf)
energy_ratio = (dipole * field_factor * field_v_cm * 100
                / (const.k * temperature))
saturation = energy_ratio**2 / 15
x_test = 0.1
langevin = 1 / np.tanh(x_test) - 1 / x_test
assert abs(3 * langevin / x_test - (1 - x_test**2 / 15)) < 1e-6
ion_freq = sigma / (2 * np.pi * eps0_cm * eps_s)
assert ion_freq < f_low

print("Sizes of neglected effects:")
print(f"  assumed drift: {drift:.1f} K upward during the upward sweep")
print(f"  assumed shift of tau: one decade per {kelvin_per_decade:.0f} K")
print(f"  drift exponent c: {drift_power:.4f}")
print(f"  strength read with drift, tau as given at start: {drift_window:.2f}")
print(f"  change of a 1/T strength: {100 * drift / temperature:.2f} %")
print(f"  flat background loss {background:.2f} adds: {background_part:.2f}")
print(f"  dipole moment: {dipole_debye:.1f} D, field: {field_v_cm:.0f} V/cm")
print(f"  directing-field factor: {field_factor:.2f}")
print(f"  dipole energy / kT: {energy_ratio:.1e}")
print(f"  relative dipole saturation, steady field: {saturation:.1e}")
print(f"  ionic frequency sigma/(2 pi eps0 eps_s): {ion_freq:.1e} Hz")
print("PASS")
```

Running it gives:

```
Loss from phi(t) / strength (dimensionless, peak = highest sample):
  exponential (Debye): peak 0.500, (2/pi)*area 1.000
  stretched exponential, exponent 0.5: peak 0.273, (2/pi)*area 1.000
  Cole-Davidson, exponent 0.6: peak 0.390, (2/pi)*area 1.000
  power law (1+t/tau)^-0.5: peak 0.273, (2/pi)*area 1.000
  two-step, 0.4 at tau, 0.6 at 1000 tau: peak 0.300, (2/pi)*area 1.000
  damped oscillation, 3 rad per tau: peak 1.621, (2/pi)*area 1.000
  lowest phi of the damped oscillation: -0.351
Example inputs (rough, regime of glycerol):
  temperature: 213 K
  strength: 60, eps_inf: 4
  tau: 1.0 ms, Cole-Davidson exponent: 0.6
  conductivity: 1.0e-13 S/cm
  sweep: 0.1 Hz to 1e+06 Hz, 71 points
Example results (dimensionless unless a unit is given):
  peak loss: 23.43 at 238 Hz
  twice the peak loss (Debye reading): 46.86
  prefactor per decade, 2 ln(10)/pi: 1.4659
  strength from raw loss: 60.86
  strength after conduction is subtracted: 59.71
  same with 15 points in the sweep: 59.69
  window value from the time-domain formula: 59.71
  missing below the window: 0.014
  missing above the window: 0.271
  window plus both ends: 60.00
  step in real permittivity over the sweep: 59.81
  conduction part, fine grid from 0.1 Hz: 1.14
  conduction part, fine grid from 0.01 Hz: 11.44
Sizes of neglected effects:
  assumed drift: 0.5 K upward during the upward sweep
  assumed shift of tau: one decade per 6 K
  drift exponent c: -0.0119
  strength read with drift, tau as given at start: 60.40
  change of a 1/T strength: 0.23 %
  flat background loss 0.05 adds: 0.51
  dipole moment: 2.6 D, field: 100 V/cm
  directing-field factor: 2.91
  dipole energy / kT: 8.6e-05
  relative dipole saturation, steady field: 4.9e-10
  ionic frequency sigma/(2 pi eps0 eps_s): 2.8e-03 Hz
PASS
```
